# Hulthén potential for s waves: bound states, scattering and Coulomb limit: a program that tests the result

```python
# Hulthen potential V(r) = -Z d/(exp(d r)-1), s waves, Hartree atomic units.
# Symbols: beta^2 = 2Z/d, s = -i k/d, g = sqrt(s^2+beta^2), eta = -Z/k, x = exp(-d r).
# Under test:
#   Jost solution f = x^s 2F1(s+g, s-g; 1+2s; x),
#   Jost function F(k) = Gamma(1+2s)/(Gamma(1+s+g) Gamma(1+s-g)) = prod_n [1-beta^2/(n(n+2s))],
#   levels E_n = -(Z/n - n d/2)^2/2 for n < beta only, N = ceil(beta)-1 of them,
#   Coulomb limit F (2k/d)^(-i eta) -> exp(pi eta/2)/Gamma(1+i eta) as d -> 0.
# Independent roads: ODE integration, finite differences, explicit sums, quadrature.
import math, cmath
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import hyp2f1, eval_genlaguerre
from scipy.constants import physical_constants
mp.mp.dps = 30
EV = physical_constants["Hartree energy in eV"][0]

def s_and_g(Z, d, k):
    s = -1j*mp.mpmathify(k)/d
    return s, mp.sqrt(s*s + 2*mp.mpf(Z)/d)
def jost(Z, d, k):
    s, g = s_and_g(Z, d, k)
    return mp.gamma(1+2*s)*mp.rgamma(1+s+g)*mp.rgamma(1+s-g)
def log_jost(Z, d, k):
    s, g = s_and_g(Z, d, k)
    return mp.loggamma(1+2*s) - mp.loggamma(1+s+g) - mp.loggamma(1+s-g)
def jost_solution(Z, d, k, r):
    s, g = s_and_g(Z, d, k); x = mp.exp(-d*mp.mpf(r)); a, b, c = s+g, s-g, 1+2*s
    w = mp.hyp2f1(a, b, c, x); dw = a*b/c*mp.hyp2f1(a+1, b+1, c+1, x)
    return x**s*w, -d*x**s*(s*w + x*dw)
def kappa(Z, d, n):
    return Z/n - n*d/2

def regular(Z, d, k, R):
    """phi(R), phi'(R), nodes, for phi(0)=0, phi'(0)=1; d=0 is pure Coulomb."""
    k2 = complex(k)**2
    if k2.imag == 0: k2 = k2.real
    r0 = 1e-4; c2 = -Z; c3 = (-2*Z*c2 + Z*d - k2)/6
    y0 = np.array([r0 + c2*r0**2 + c3*r0**3, 1 + 2*c2*r0 + 3*c3*r0**2])
    pot = (lambda r: -Z*d/math.expm1(d*r)) if d > 0 else (lambda r: -Z/r)
    sol = solve_ivp(lambda r, y: [y[1], (2*pot(r) - k2)*y[0]], (r0, R), y0,
                    method="DOP853", rtol=1e-11, atol=1e-16)
    re = np.real(sol.y[0])
    return sol.y[0, -1], sol.y[1, -1], int(np.sum(re[1:]*np.sign(re[:-1]) < 0))
def jost_ode(Z, d, k):
    R = 32/d; u, du, _ = regular(Z, d, k, R)
    return cmath.exp(1j*k*R)*(du - 1j*k*u)
def phase_ode(Z, d, k):
    R = 32/d; u, du, nodes = regular(Z, d, k, R)
    return math.pi*nodes + math.atan2(k*u, du) % math.pi - k*R, du*du + k*k*u*u
def richardson(v):
    v = list(v)
    for j in range(1, len(v)):
        v = [(2**j*v[i+1] - v[i])/(2**j - 1) for i in range(len(v)-1)]
    return v[0]

Z, d = 1.0, 0.13
beta = math.sqrt(2*Z/d); N = math.ceil(beta) - 1
print(f"Z = {Z:g}, delta = {d} 1/bohr")
print(f"beta^2 = {beta**2:.6f}, beta = {beta:.6f}, N = {N}")

# small-r expansion of the potential
rs, ds = sp.symbols("r d", positive=True)
ser = sp.series(-ds/(sp.exp(ds*rs) - 1), rs, 0, 2).removeO()
assert sp.simplify(ser - (-1/rs + ds/2 - ds**2*rs/12)) == 0

# Jost function against the radial equation
for Zt, dt, kt in [(1, d, 0.05), (1, d, 0.3), (1, d, 0.5j), (1, d, 0.4+0.2j),
                   (2, 0.5, 0.7), (-1, 0.4, 0.6)]:
    assert abs(jost_ode(Zt, dt, kt)/complex(jost(Zt, dt, kt)) - 1) < 1e-7
# Jost solution: constant Wronskian, and decomposition of phi
for kt in (0.3, 1.0):
    for rt in (0.7, 5.0):
        u, du, _ = regular(Z, d, kt, rt)
        f, df = jost_solution(Z, d, kt, rt); fm, _ = jost_solution(Z, d, -kt, rt)
        assert abs((f*du - df*u)/jost(Z, d, kt) - 1) < 1e-8
        assert abs((jost(Z, d, -kt)*f - jost(Z, d, kt)*fm)/(2j*kt) - u) < 1e-8
# explicit series at x=1 and explicit product, also near and beyond the first pole
for kt in (0.3, -0.066j, -0.1j):
    s, g = s_and_g(Z, d, kt); term = tot = prod = mp.mpc(1); sums, prods = [], []
    marks = [200*2**j for j in range(6)]
    for n in range(1, marks[-1]+1):
        term *= (s+g+n-1)*(s-g+n-1)/((2*s+n)*n); tot += term
        prod *= 1 - (2*mp.mpf(Z)/d)/(n*(n+2*s))
        if n in marks: sums.append(tot); prods.append(prod)
    assert abs(richardson(sums)/jost(Z, d, kt) - 1) < 1e-7
    assert abs(richardson(prods)/jost(Z, d, kt) - 1) < 1e-7

# levels by finite differences (all eigenvalues below zero)
def fd(h, vectors):
    r = h*np.arange(1, int(round(300/h)))
    return r, eigh_tridiagonal(1/h**2 - Z*d/np.expm1(d*r), -0.5/h**2*np.ones(len(r)-1),
                               eigvals_only=not vectors, select="v", select_range=(-1.0, 0.0))
r, (e_coarse, vec) = fd(0.02, True); _, e_fine = fd(0.01, False)
assert len(e_coarse) == len(e_fine) == N
e_fd = (4*e_fine - e_coarse)/3
for n in range(1, N+1):
    kap = kappa(Z, d, n); E = -kap**2/2; s = kap/d; x = np.exp(-d*r)
    assert abs(e_fd[n-1] - E) < 1e-7
    poly = hyp2f1(1-n, 1+n+2*s, 1+2*s, x); u = x**s*(1-x)*poly
    assert 1 - abs(u @ vec[:, n-1])/np.linalg.norm(u) < 1e-6
    assert np.sum(poly[1:]*poly[:-1] < 0) == n-1
    um = lambda t: mp.exp(-kap*t)*(1-mp.exp(-d*t))*mp.hyp2f1(1-n, 1+n+2*s, 1+2*s, mp.exp(-d*t))
    t = mp.mpf("2.3")
    assert abs(-mp.diff(um, t, 2)/2 - Z*d/mp.expm1(d*t)*um(t) - E*um(t)) < 1e-12
    hyd = lambda t: (t*math.exp(-Z*t/n)*eval_genlaguerre(n-1, 1, 2*Z*t/n))**2
    mean_r = quad(lambda t: t*hyd(t), 0, 150, limit=200)[0]/quad(hyd, 0, 150, limit=200)[0]
    assert abs(-Z*Z/(2*n*n) + Z*d/2 - Z*d*d*mean_r/12 - e_fd[n-1]) < 1e-7
    print(f"n={n}: kappa = {kap:.6f} 1/bohr, E = {E:.8f} Eh = {E*EV:.5f} eV")
    print(f"   finite diff E = {e_fd[n-1]:.8f} Eh, Coulomb E = {-Z*Z/(2*n*n):.8f} Eh")
    print(f"   Z d/2 = {Z*d/2:.6f} Eh, <r> = {mean_r:.4f} bohr, linear shift = {-Z*d*d*mean_r/12:.8f} Eh")
k1 = kappa(Z, d, 1); A2 = 2*k1*(k1+d)*(2*k1+d)/d**2
assert abs(A2*quad(lambda t: (math.exp(-k1*t) - math.exp(-(k1+d)*t))**2, 0, 80)[0] - 1) < 1e-9
print(f"ground state A = {math.sqrt(A2):.6f} bohr^-1/2")

# number of levels from zero-energy nodes on both sides of each threshold
for Zt in (1, 2):
    for n in range(1, 5):
        for fac in (0.98, 1.02):
            dt = fac*2*Zt/n**2; u, du, nodes = regular(Zt, dt, 0.0, 32/dt)
            assert nodes + (1 if u*du < 0 else 0) == math.ceil(math.sqrt(2*Zt/dt)) - 1
assert abs(regular(1, 0.5, 0.0, 64.0)[1]) < 1e-8   # half-bound state at beta = 2
print("thresholds 2Z/n^2, n=1..4:", *[f"{2*Z/n**2:.4f}" for n in range(1, 5)], "1/bohr")
# first zero beyond N lies in the lower half-plane
kv = brentq(lambda t: jost_ode(Z, d, 1j*t).real, -0.03, -0.002, xtol=1e-12)
assert kv < 0 and abs(kv - kappa(Z, d, N+1)) < 1e-7
print(f"virtual zero n={N+1}: kappa = {kappa(Z, d, N+1):.6f}, ODE {kv:.6f} 1/bohr")
print(f"   its formula energy (not a level) = {-kv**2/2:.3e} Eh; first pole Im k = {-d/2:.4f} 1/bohr")

# zero energy: F(0) and scattering length
R = 32/d; u, du, _ = regular(Z, d, 0.0, R)
F0 = math.sin(math.pi*beta)/(math.pi*beta)
a_sc = float((mp.digamma(1+beta) + mp.digamma(1-beta) - 2*mp.digamma(1))/d)
assert abs(du/F0 - 1) < 1e-7 and abs((R - u/du)/a_sc - 1) < 1e-6
print(f"F(0) = {F0:.8f}, ODE {du:.8f}")
print(f"scattering length = {a_sc:.4f} bohr, ODE {R - u/du:.4f} bohr")

# absolute phases, closed-form modulus, Levinson limits
def modulus2(Z, d, k):
    q = mp.mpf(k)/d; b2 = 2*mp.mpf(Z)/d; p = mp.sqrt(mp.mpc(q*q - b2))
    return float(mp.re(q*(mp.cosh(2*mp.pi*q) - mp.cosh(2*mp.pi*p))/(mp.pi*b2*mp.sinh(2*mp.pi*q))))
for kt in (0.001, 0.05, 0.3, 1.0, 5.0):
    ph, m2 = phase_ode(Z, d, kt); ph_f = float(-mp.im(log_jost(Z, d, kt)))
    assert abs(ph - ph_f) < 1e-6 and abs(m2/modulus2(Z, d, kt) - 1) < 1e-6
    if kt == 0.001:   # cubic term of order (k/kappa_virtual)^3/3 sets the tolerance
        assert abs(ph - (N*math.pi - kt*a_sc)) < 1e-3
    print(f"k = {kt} 1/bohr: delta0 = {ph_f:.6f} rad (ODE {ph:.6f}), |F|^-2 = {1/m2:.5f}")
assert 0 < -mp.im(log_jost(Z, d, 1e4)) < 2e-3
print(f"N pi = {N*math.pi:.6f} rad")

# pure Coulomb Jost function from the ODE and the outgoing asymptotic series
def coulomb_jost_ode(Z, k, R=100.0):
    eta = -Z/k; rho = k*R; u, du, _ = regular(Z, 0.0, k, R)
    g, dg, term = 1+0j, 0j, 1+0j
    for j in range(1, 13):
        term *= (j+1j*eta)*(j-1+1j*eta)/(j*2j*rho); g += term; dg -= j*term/rho
    ph = cmath.exp(1j*(rho - eta*math.log(2*rho)))
    return ph*(g*du - k*(1j*(1 - eta/rho)*g + dg)*u)
for kt in (0.5, 1.0):
    eta = -Z/kt; FC = coulomb_jost_ode(Z, kt)
    assert abs(FC/complex(mp.exp(mp.pi*eta/2)*mp.rgamma(1+1j*eta)) - 1) < 1e-7
    assert abs(abs(FC)**-2/(2*math.pi*eta/math.expm1(2*math.pi*eta)) - 1) < 1e-7
    assert abs(complex(jost(Z, 1e-6, kt))*cmath.exp(-1j*eta*math.log(2*kt/1e-6))/FC - 1) < 1e-3
k = 1.0; eta = -Z/k; FC = coulomb_jost_ode(Z, k)
sigma = float(mp.im(mp.loggamma(1+1j*eta)))
print(f"Coulomb limit at k = {k} 1/bohr, eta = {eta:g}")
print(f"Sommerfeld factor = {2*math.pi*eta/math.expm1(2*math.pi*eta):.6f}, ODE {abs(FC)**-2:.6f}")
print(f"sigma0 = {sigma:.6f} rad, ODE {-cmath.phase(FC):.6f} rad")
ph, m2 = phase_ode(Z, 0.02, k)
assert abs(ph + mp.im(log_jost(Z, 0.02, k))) < 1e-6 and abs(m2/modulus2(Z, 0.02, k) - 1) < 1e-6
print(f"ODE at delta = 0.02: delta0 = {ph:.6f} rad, |F|^-2 = {1/m2:.6f}")
rest = {}
for dt in (0.13, 0.02, 1e-3, 1e-4):
    z = -2j*mp.mpf(k)/dt; lf = log_jost(Z, dt, k)
    lead = 1j*eta*mp.log(z) - mp.loggamma(1+1j*eta)
    first = (-eta**2*mp.log(z) + 1j*eta*(1-1j*eta)/2 + eta**2*mp.digamma(1+1j*eta))/z
    rest[dt] = abs(lf - lead - first)
    if dt <= 1e-3: assert rest[dt] < 0.01*abs(first)
    ph_f = float(-mp.im(lf))
    print(f"delta = {dt:g} 1/bohr: |F|^-2 = {float(mp.exp(-2*mp.re(lf))):.6f}, delta0 = {ph_f:.6f} rad")
    print(f"   delta0 + eta ln(2k/delta) = {ph_f + eta*math.log(2*k/dt):.6f} rad,"
          f" predicted {sigma - float(mp.im(first)):.6f} rad")
assert rest[1e-3]/rest[1e-4] > 40   # remainder of order delta^2 ln(delta)
print("OK")
```

Output:

```
Z = 1, delta = 0.13 1/bohr
beta^2 = 15.384615, beta = 3.922323, N = 3
n=1: kappa = 0.935000 1/bohr, E = -0.43711250 Eh = -11.89444 eV
   finite diff E = -0.43711250 Eh, Coulomb E = -0.50000000 Eh
   Z d/2 = 0.065000 Eh, <r> = 1.5000 bohr, linear shift = -0.00211250 Eh
n=2: kappa = 0.370000 1/bohr, E = -0.06845000 Eh = -1.86262 eV
   finite diff E = -0.06845000 Eh, Coulomb E = -0.12500000 Eh
   Z d/2 = 0.065000 Eh, <r> = 6.0000 bohr, linear shift = -0.00845000 Eh
n=3: kappa = 0.138333 1/bohr, E = -0.00956806 Eh = -0.26036 eV
   finite diff E = -0.00956806 Eh, Coulomb E = -0.05555556 Eh
   Z d/2 = 0.065000 Eh, <r> = 13.5000 bohr, linear shift = -0.01901250 Eh
ground state A = 15.352081 bohr^-1/2
thresholds 2Z/n^2, n=1..4: 2.0000 0.5000 0.2222 0.1250 1/bohr
virtual zero n=4: kappa = -0.010000, ODE -0.010000 1/bohr
   its formula energy (not a level) = -5.000e-05 Eh; first pole Im k = -0.0650 1/bohr
F(0) = -0.01960793, ODE -0.01960793
scattering length = -67.2321 bohr, ODE -67.2321 bohr
k = 0.001 1/bohr: delta0 = 9.491680 rad (ODE 9.491680), |F|^-2 = 2575.72730
k = 0.05 1/bohr: delta0 = 9.290990 rad (ODE 9.290990), |F|^-2 = 144.72616
k = 0.3 1/bohr: delta0 = 5.946351 rad (ODE 5.946351), |F|^-2 = 20.94396
k = 1.0 1/bohr: delta0 = 3.192984 rad (ODE 3.192984), |F|^-2 = 6.29051
k = 5.0 1/bohr: delta0 = 0.983152 rad (ODE 0.983152), |F|^-2 = 1.75429
N pi = 9.424778 rad
Coulomb limit at k = 1.0 1/bohr, eta = -1
Sommerfeld factor = 6.294941, ODE 6.294941
sigma0 = 0.301640 rad, ODE 0.301640 rad
ODE at delta = 0.02: delta0 = 4.947688 rad, |F|^-2 = 6.294209
delta = 0.13 1/bohr: |F|^-2 = 6.290512, delta0 = 3.192984 rad
   delta0 + eta ln(2k/delta) = 0.459616 rad, predicted 0.440657 rad
delta = 0.02 1/bohr: |F|^-2 = 6.294209, delta0 = 4.947688 rad
   delta0 + eta ln(2k/delta) = 0.342518 rad, predicted 0.341746 rad
delta = 0.001 1/bohr: |F|^-2 = 6.294904, delta0 = 7.906049 rad
   delta0 + eta ln(2k/delta) = 0.305147 rad, predicted 0.305143 rad
delta = 0.0001 1/bohr: |F|^-2 = 6.294937, delta0 = 10.205593 rad
   delta0 + eta ln(2k/delta) = 0.302106 rad, predicted 0.302106 rad
OK
```
